Wigner's corepresentation types, Herring's criterion and band sticking in P2₁′/m′

**1. One antiunitary operation**

Let a one-electron Hamiltonian commute with an antiunitary operator A, and suppose that A maps a space of states into itself and that A² acts on this whole space as a number η. Since A commutes with A², Aη = ηA; antilinearity gives Aη = η*A. Hence η is real, and as A² is unitary, η = ±1.

An antiunitary operator obeys ⟨Aφ|Aχ⟩ = ⟨χ|φ⟩. With φ = ψ and χ = Aψ this reads

⟨Aψ|A²ψ⟩ = ⟨Aψ|ψ⟩, so η⟨Aψ|ψ⟩ = ⟨Aψ|ψ⟩.

If η = −1, then ψ and Aψ are orthogonal and have the same energy: levels are doubled. If η = +1, either ψ + Aψ or i(ψ − Aψ) is a nonzero state that A leaves unchanged, so A forces no doubling.

A crystal can make η depend on k. Take A = T{C₂z|½}: time reversal T, a half turn about z, and a shift by half the lattice constant along z. Lattice constants are 1, so k is dimensionless. Translations act on Bloch states as

{E|n} → e^{−ik·n}.

For an electron with spin, T² = −1 and C₂z² = −1 (a 2π rotation). The signs cancel, leaving the two half shifts:

A² = {E|1}, so η = e^{−ik_z}.

Without spin both squares are +1, with the same result. To see where A sends k, let R be its rotation part. Then {E|n}A = A{E|R⁻¹n}, and antilinearity conjugates the phase:

{E|n}Aψ = A e^{−ik·R⁻¹n}ψ = e^{+i(Rk)·n}Aψ.

Thus k goes to −Rk, here (k_x, k_y, −k_z). At a general k_z the state Aψ belongs to a different k, where A² acts as e^{+ik_z}. The states at k are then not mapped into themselves, so η need not be real and no pairing at the same k follows. The planes k_z = 0 and k_z = π are mapped to themselves modulo a reciprocal vector. On the first η = +1; on the second η = −1, and every band has a partner across the whole zone face.

When unitary operations are also present, an irrep may be paired with itself or with a different irrep.

**2. The induced corepresentation**

Let M = H ∪ a₀H be a finite group, with H unitary and a₀H antiunitary. Let Δ be a unitary irrep of H, of dimension d and character χ. Write its basis as a row ψ = (ψ₁,…,ψ_d), so that hψ = ψΔ(h), and define φ = a₀ψ. Then

hφ = a₀(a₀⁻¹ha₀)ψ = a₀[ψΔ(a₀⁻¹ha₀)] = φΔ̄(h),

Δ̄(h) = Δ(a₀⁻¹ha₀)*.

The conjugation appears because a₀ is antilinear. Also a₀φ = a₀²ψ = ψΔ(a₀²). On the row (ψ, φ), treated for now as 2d independent vectors, the matrices are

D(h) = [[Δ(h), 0], [0, Δ̄(h)]],

D(a₀) = [[0, Δ(a₀²)], [1, 0]].

An antiunitary a conjugates coefficients to its right, so the multiplication rule is D(a)D(g)* = D(ag). For a unitary first factor there is no conjugation. Such a set of matrices is called a corepresentation.

**3. The sign that separates types a and b**

Suppose Δ̄ is equivalent to Δ:

Δ(h) = NΔ̄(h)N⁻¹ = NΔ(a₀⁻¹ha₀)*N⁻¹.

N can be chosen unitary: N†N commutes with the irrep Δ̄, so by Schur's lemma it is a positive number, which can be scaled to 1. Apply the relation to a₀⁻¹ha₀, conjugate, and insert the result into the original relation:

Δ(h) = NN* Δ(a₀⁻²ha₀²) (NN*)⁻¹
= NN*Δ(a₀²)⁻¹ Δ(h) Δ(a₀²)(NN*)⁻¹.

Thus NN*Δ(a₀²)⁻¹ commutes with every Δ(h), and Schur's lemma gives

NN* = λΔ(a₀²).

Both sides contain unitary matrices, so |λ| = 1. Conjugation gives N*N = λ*Δ(a₀²)*, hence Δ(a₀²)* = λN*N because 1/λ* = λ. Now put h = a₀² in the equivalence relation:

Δ(a₀²) = NΔ(a₀²)*N⁻¹ = λNN* = λ²Δ(a₀²).

Therefore λ = ±1. A phase change N → e^{iα}N leaves NN*, and so λ, unchanged.

**4. When the doubled space reduces**

For equivalent Δ and Δ̄, define φ′ = φN⁻¹. Since Δ̄N⁻¹ = N⁻¹Δ, we have hφ′ = φ′Δ(h): both ψ and φ′ now carry the same matrices. By Schur's lemma any proper subspace invariant under H is spanned by a row

ξ = αψ + βφ′, with (α, β) ≠ (0, 0).

The action of a₀ follows from the previous definitions:

a₀ψ = φ = φ′N,

a₀φ′ = (a₀φ)(N*)⁻¹ = ψΔ(a₀²)(N*)⁻¹ = λψN.

The last equality uses Δ(a₀²) = λNN*. Hence

a₀ξ = (λβ*ψ + α*φ′)N.

The subspace is invariant under a₀ if, for some number μ,

λβ* = μα, α* = μβ.

The second equation gives α = μ*β*, and the first becomes λβ* = |μ|²β*. If β were zero, α would be zero too, so λ = |μ|² ≥ 0. This excludes λ = −1. For λ = +1, the choices (α, β) = (1, 1) and (i, −i) both work and split the doubled space in two.

If Δ̄ is inequivalent to Δ, the proper H-invariant subspaces are the spans of ψ and of φ. Since a₀ exchanges them, neither is invariant under M. The three types are therefore:

- Type a: Δ̄ equivalent to Δ, λ = +1, dimension d.
- Type b: Δ̄ equivalent to Δ, λ = −1, dimension 2d, with Δ occurring twice.
- Type c: Δ̄ inequivalent to Δ, dimension 2d, containing Δ and Δ̄.

It remains to justify treating ψ and φ as independent. The map from the formal doubled space to the physical states respects all operations, so its kernel is an invariant subspace. For types b and c that space is irreducible and the map is not zero. The kernel is therefore zero, and the physical multiplet really has 2d independent states. For type a the physical φ may lie in the span of ψ.

**5. Herring's sum**

The type can be found from characters, without constructing N. Consider

S = Σ_{h∈H} χ((a₀h)²).

Since (a₀h)² = a₀²(a₀⁻¹ha₀)h and Δ(a₀⁻¹ha₀) = Δ̄(h)*,

S = Σ_h Tr[Δ(a₀²)Δ̄(h)*Δ(h)].

If Δ̄ and Δ are inequivalent, the orthogonality theorem makes every element of the sum vanish. If they are equivalent, Δ̄* = (N*)⁻¹Δ*N*. With Δ(a₀²)(N*)⁻¹ = λN,

S = λ Σ_h Tr[NΔ(h)*N*Δ(h)].

Insert the orthogonality relation

Σ_h Δ(h)*_{pq}Δ(h)_{rs} = (|H|/d)δ_{pr}δ_{qs}.

Written in components, the trace contains N_{ip}Δ*_{pq}N*_{qr}Δ_{ri}, so r = p and q = i:

S = λ(|H|/d) Σ_{ip} N_{ip}N*_{ip} = λ(|H|/d)Tr(NN†) = λ|H|.

This is Herring's criterion:

(1/|H|) Σ_{a∈a₀H} χ(a²) = +1 (type a), −1 (type b), 0 (type c).

Three small groups show the counting for d = 2. Let H contain the eight matrices ±1, ±iσ_x, ±iσ_y, ±iσ_z, which also serve as Δ. Matrices written for a₀ specify group multiplication; antiunitarity enters through D.

With a₀ = σ_x, the coset a₀H consists of ±σ_x, ±σ_y, ±σ_z and ±i. Six squares equal +1 and two equal −1. The sum of traces is 6·2 − 2·2 = 8, giving +1: type a.

With a₀ = (1 + iσ_z)/√2, four coset elements have squares ±iσ_z, of trace zero. The other four have the form ±(iσ_x ± iσ_y)/√2 and square to −1. The sum is −8, giving −1: type b.

Now keep this a₀ but enlarge H to 16 elements by including multiplication by i. Each old coset element a is joined by ia, whose square is −a². The sum is zero: type c. In this case i is represented by i in Δ and by −i in Δ̄.

The numerical output confirms the sign against an explicitly constructed N. A random Hermitian operator made invariant under M has two levels in the four-dimensional D for type a, and one level for types b and c, as section 4 requires.

**6. Use at a point of the Brillouin zone**

At fixed k, H contains the unitary operations with Rk = k modulo a reciprocal vector. The antiunitary coset contains those with −Rk = k modulo a reciprocal vector. If there are none, ordinary irreps apply; an empty sum must not be read as type c. Periodic boundary conditions make the translation group finite, and for spin the 2π rotation is included and represented by −1.

One representative per translation coset is enough. Replace the shift s of an antiunitary a by s + n, with n a lattice vector. Its square acquires the translation Rn + n and the phase

e^{−ik·(Rn+n)} = e^{−i(R⁻¹k+k)·n}.

Because −Rk = k modulo a reciprocal vector, R⁻¹k + k is also a reciprocal vector, and the phase is 1. A change of a by a 2π rotation also leaves a² unchanged. An implementation therefore needs the following steps:

1. Select unitary and antiunitary representatives that preserve k.
2. Square each antiunitary one, keeping both its translation Rs + s and its spin sign.
3. Write the square as a lattice translation times a chosen unitary representative. Include the phase e^{−ik·n} and the spin sign in χ(a²).
4. Add the characters and divide by the number of unitary representatives.

The irreps used must be those of the little group at this k. On a zone face their multiplication can contain phases that are absent from the point group.

**7. Prediction for P2₁′/m′**

Add inversion P at the origin to A. Modulo translations the group is {E, P, A, PA}. The element PA has rotation part m_z and shift −½ along z. Its two shifts cancel, because the mirror reverses the first one: +½ − ½ = 0. Inversion does not act on spin, so the spin sign is again +1 and

A² = {E|1}, (PA)² = 1.

The operation A preserves k when k_z = 0 or π. The operation PA sends k to (−k_x, −k_y, k_z) and preserves vertical lines with k_x and k_y each equal to 0 or π. The sums are:

- General point of k_z = 0: +1, type a.
- Inversion-invariant point of k_z = 0: (1 + 1)/2 = +1, type a.
- Vertical invariant line away from these planes: +1, type a.
- General point of k_z = π: −1, type b.
- Inversion-invariant point of k_z = π: (−1 + 1)/2 = 0, type c.

The last case has a definite parity content. Conjugating A by P reverses its half shift, so PAP⁻¹ = {E|−1}A. Multiplying on the right by P and on the left by A⁻¹ gives

A⁻¹PA = {E|−1}P,

where A commutes with a z translation. If P has eigenvalue p, the conjugate irrep has

Δ̄(P) = (e^{ik_z}p)* = −p at k_z = π.

States of opposite parity are paired. The doublet stays two-dimensional as k moves from a general face point to an inversion-invariant one; what changes is its description, from type b to type c.

This was tested on four bands from random real-space hoppings symmetrized under the group. At 40 random face points both pairs coincide to 10⁻¹⁰ in the model's energy unit, and at the face point (π, 0, π) each doublet has parities −1 and +1. At the type-a points tested all levels are separate.

The half shift is essential to this argument. With a plain twofold rotation, A² = 1 on both planes and the sum is +1 at all the points listed. The pairing also has a consequence for filling in a band picture: a gap above n bands throughout the zone requires n to be even, since on the face levels 2m − 1 and 2m coincide.

**8. An altermagnetic model**

Put opposite moments along z on two sublattices, at z = 0 and z = ½. The half turn preserves a z moment, time reversal reverses it, and the shift exchanges the sublattices. A is therefore a symmetry. Inversion keeps each sublattice and each moment, so it does not relate opposite moments. If antiparallel moments instead lie in the plane, the half turn alone reverses them; the screw is then unitary and the argument for A no longer applies.

With τ acting on the sublattices and σ on spin, take

H = Tτ_x + Jτ_zσ_z + Gτ_z + Λτ_yσ_x,

T = 2t cos(k_z/2),
G = g sin k_x sin k_z,
Λ = 2λ cos(k_z/2).

From here on T in formulas is this hopping energy. J is the exchange energy, G a hopping anisotropy opposite on the two sublattices, and Λ a spin-orbit hopping. G and Λ stand for the effect of a nonmagnetic environment. The two magnetic sites alone would also be symmetric under time reversal times the half translation, which forbids both terms and, combined with inversion, makes every level double. Bloch phases include the site positions. Up to a phase, A acts as τ_xσ_x times complex conjugation, requiring

τ_xσ_x H(k)* τ_xσ_x = H(k_x, k_y, −k_z).

The T term is unchanged and even in k_z. In the J term both τ_z and σ_z reverse, so their product is unchanged. In the G term τ_z reverses, compensated by sin k_z. In the Λ term conjugation reverses τ_y and τ_x reverses it back. Every term is even under k → −k, as inversion requires.

There is a gauge point on the face. A takes k_z = π to −π, and H(−π) = τ_zH(π)τ_z in this convention. Returning to π adds a factor τ_z, so the face operator is τ_zτ_xσ_x with conjugation. Its square is (τ_zτ_x)² = −1. Omitting τ_z would give the wrong sign.

To find the bands, square H. The matrix τ_x anticommutes with the other three matrices, and τ_z anticommutes with τ_yσ_x. Two pairs commute and leave cross terms, with products

τ_zσ_z τ_z = σ_z,
τ_zσ_z τ_yσ_x = (−iτ_x)(iσ_y) = τ_xσ_y.

Thus

H² = T² + J² + G² + Λ² + 2J(Gσ_z + Λτ_xσ_y).

The last two matrices anticommute, so the bracket has eigenvalues ±W, each twice, with W = √(G² + Λ²). The matrix τ_yσ_z anticommutes with H, so energies occur with both signs:

E = ±√(T² + (J ± W)²),

with independent signs. Take J = 0.50 eV, t = 0.30 eV, g = 0.20 eV, and k_x = π/2, k_y = 0.

First set λ = 0. Spin is conserved, and A relates spin up at k_z to spin down at −k_z. Their splitting is odd in k_z and vanishes on both planes. At k_z = π/2, T² = 0.18 eV² and W = 0.20 eV, so the positive levels are

√(0.18 + 0.70²) = 0.8185 eV,
√(0.18 + 0.30²) = 0.5196 eV.

The upper positive level has spin up here. Up minus down is +0.2989 eV at k_z = π/2 and −0.2989 eV at −π/2. At k_z = 0, T = 0.60 eV and W = 0, giving a doublet at √(0.36 + 0.25) = 0.7810 eV.

Now set λ = 0.05 eV. At k_z = 0, W = 2λ = 0.10 eV, and the positive levels become

√(0.36 + 0.60²) = 0.8485 eV,
√(0.36 + 0.40²) = 0.7211 eV.

The splitting is 0.1274 eV. To first order in W it is 2JW/√(T² + J²) = 0.10/0.7810 ≈ 0.128 eV. This spin-flipping spin-orbit term thus removes the nodal plane k_z = 0, where the magnetic group requires no pairing; a spin-orbit term that conserves σ_z would leave the plane nodal, because A then still pairs spin up with spin down there. The group also allows a net moment perpendicular to z, and Λ produces one: with the two lower bands filled, ⟨σ_y⟩ ≈ 0.086 per cell, against zero for λ = 0. With spin-orbit coupling the model is therefore a weak ferromagnet, not fully compensated. At k_z = π, T = G = Λ = 0 and the doublets stay at ±0.50 eV. Their flatness is a property of this short-range model; their pairing follows from A.

Close to the face write k_z = π − q. Then cos(k_z/2) = sin(q/2) ≈ q/2 and sin k_z ≈ q, so

W ≈ |q|√(g² sin²k_x + λ²).

For J > 0 and q small enough that W < J and |T| ≪ J, the contribution of T² to the difference of the two positive energies is about −T²W/J², of order q³. To leading order the splitting is therefore

E₊ − E₋ ≈ 2|q|√(g² sin²k_x + λ²).

For the chosen values the coefficient is 2√(0.20² + 0.05²) = 0.4123 eV, in agreement with diagonalization near the face. The two bands meet linearly there. If λ = 0 and sin k_x = 0, W vanishes for every k_z and the pair no longer separates in this model.

For J = 0 the energies are ±√(T² + W²), each at least double at every k (all four meet at zero on the face). Time reversal is then a symmetry, and combined with inversion it preserves every k and squares to −1. The exchange field makes the squares of the two positive energies differ by 4JW, so the pairing survives only where W = 0. For λ ≠ 0 that is the face k_z = π alone; for λ = 0 it is every k with sin k_x sin k_z = 0.

Finally, add a staggered potential δτ_z. It preserves inversion but changes sign under A. On the face H = Jτ_zσ_z + δτ_z, with levels ±J ± δ. For δ = 0.02 eV each doublet splits by 2δ = 0.04 eV. Inversion alone does not protect the sticking: a perturbation that makes the two sublattices inequivalent can open it.

Computed values

```
Matrix groups, irrep dimension 2, induced corep dimension 4
type a: |H| = 8, Herring sum/|H| = +1, sign from N = +1, distinct levels = 2
type b: |H| = 8, Herring sum/|H| = -1, sign from N = -1, distinct levels = 1
type c: |H| = 16, Herring sum/|H| = +0, sign from N = +0, distinct levels = 1
P2_1'/m': Herring sum, type, smallest gap of random model (arb. units)
kz=0, general: +1, type a, gap 3.1293
kz=0, inversion point: +1, type a, gap 4.3934
vertical line: +1, type a, gap 3.0435
face kz=pi, general: -1, type b, gap 0.0000
face, inversion point: +0, type c, gap 0.0000
pairs on face stick at 40 random points to 1e-10: True
parities in face doublet 1: -1, +1
parities in face doublet 2: -1, +1
Model: J = 0.50 eV, t = 0.30 eV, g = 0.20 eV, lambda = 0.05 eV
Levels at kx = pi/2, ky = 0, in eV
lambda=0.00, kz=0: -0.7810 -0.7810 +0.7810 +0.7810; upper splitting 0.0000
lambda=0.00, kz=pi/2: -0.8185 -0.5196 +0.5196 +0.8185; upper splitting 0.2989
lambda=0.00, kz=pi: -0.5000 -0.5000 +0.5000 +0.5000; upper splitting 0.0000
lambda=0.05, kz=0: -0.8485 -0.7211 +0.7211 +0.8485; upper splitting 0.1274
lambda=0.05, kz=pi/2: -0.8289 -0.5127 +0.5127 +0.8289; upper splitting 0.3162
lambda=0.05, kz=pi: -0.5000 -0.5000 +0.5000 +0.5000; upper splitting 0.0000
lambda=0, upper E(up)-E(down): kz=+pi/2 +0.2989 eV, kz=-pi/2 -0.2989 eV
splitting/|q| near face: diagonalization 0.4123 eV, formula 0.4123 eV (q dimensionless)
staggered potential 0.02 eV: face doublet splits by 0.0400 eV
```
